**Midgap penetration when the gap is halved**

In the symmetric two-band model the midgap density decays over \(L=\hbar v/E_g=\hbar/\sqrt{2m^*E_g}\), where \(E_g\) is the gap, \(v\) the interband velocity and \(m^*\) the band-edge mass. The program joins a metal chain to a dimerized semiconducting chain and obtains the decay from the local density of states, computed by matrix inversion. It finds the masses by finite differences of the diagonalized bands and the fixed-mass velocity by a root search. It asserts that the measured lengths agree with the formula and that halving the gap multiplies them by 2 at fixed velocity and by \(\sqrt2\) at fixed mass; the printed ratios are 1.9999 and 1.4142. It also asserts the decay law 0.2 eV from midgap and the decay rate of a sum over parallel wavevectors. For a gap of 1.4 eV and a mass of 0.07 free-electron masses, the formula gives 0.62 nm, rising to 1.25 nm or 0.88 nm when the gap is halved. The remaining output sizes the free-electron term, lattice repeat, temperature, field and heavy-hole branch.

## Numerical check

```python
# Result under test: in the symmetric two-band model
#   H(k) = (Eg/2) sigma_z + A k sigma_x,   A = hbar*v,
# the midgap density decays as exp(-z/L), L = A/Eg = hbar/sqrt(2 m Eg),
# where m = hbar^2 Eg/(2 A^2) is the band-edge mass.
# Halving Eg multiplies L by 2 at fixed v and by sqrt(2) at fixed m.
# Units inside the program: eV, nm, free-electron masses.
# Independent road: density of states of a metal-semiconductor chain.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

H2M = const.hbar**2 / const.m_e / const.e * 1e18  # hbar^2/m0, eV nm^2
HBAR_EVS = const.hbar / const.e


def hoppings(gap, A, a):
    """Weak and strong bonds of a dimerized chain with this gap and A."""
    root = np.sqrt((gap / 4)**2 + (A / a)**2)
    return root - gap / 4, root + gap / 4


def junction_length(gap, A, energy=0.0, a=0.05, thickness=25.0):
    """Decay length of the density of states induced by a metal lead."""
    weak, strong = hoppings(gap, A, a)
    cells = int(round(thickness / a))
    n = 2 * cells + 1
    bonds = np.tile([weak, strong], cells)
    matrix = energy * np.eye(n, dtype=complex)
    matrix -= np.diag(bonds, 1) + np.diag(bonds, -1)
    t_metal = A / a
    # retarded self-energy of the semi-infinite uniform metal chain
    matrix[0, 0] -= (energy - 1j * np.sqrt(4 * t_metal**2 - energy**2)) / 2
    dos = -np.imag(np.diag(np.linalg.inv(matrix))) / np.pi
    per_cell = dos[0:2 * cells:2] + dos[1:2 * cells:2]
    i, j = int(round(3.0 / a)), int(round(6.0 / a))
    return (j - i) * a / np.log(per_cell[i] / per_cell[j])


def band_masses(gap, A, a=0.05, q=3e-3):
    """Electron and hole masses from finite differences of chain bands."""
    weak, strong = hoppings(gap, A, a)

    def bands(k):
        f = weak - strong * np.exp(1j * k * a)
        return np.linalg.eigvalsh(np.array([[0, f], [np.conj(f), 0]]))
    curvature = (bands(q) - 2 * bands(0.0) + bands(-q)) / q**2
    return H2M / curvature[1], -H2M / curvature[0]


def A_from_mass(gap, mass):
    return np.sqrt(H2M * gap / (2 * mass))


def length_at(gap, A, energy=0.0):
    return A / (2 * np.sqrt((gap / 2)**2 - energy**2))


# Rough inputs in the GaAs regime; second pair near lattice-matched InGaAs
gap, mass = 1.4, 0.07
gap_alloy, mass_alloy = 0.7, 0.04
half = gap / 2
A0 = A_from_mass(gap, mass)
A_m = A_from_mass(half, mass)
L0, Lv, Lm = length_at(gap, A0), length_at(half, A0), length_at(half, A_m)

# Masses and the fixed-mass velocity, found numerically from the bands
me, mh = band_masses(gap, A0)
me_half, mh_half = band_masses(half, A0)
assert abs(me / mass - 1) < 2e-4 and abs(mh / mass - 1) < 2e-4
assert abs(me_half / me - 0.5) < 2e-4
A0_num = brentq(lambda x: band_masses(gap, x)[0] - mass, 0.3, 2.0)
Am_num = brentq(lambda x: band_masses(half, x)[0] - mass, 0.3, 2.0)
assert abs(A0_num / A0 - 1) < 2e-4 and abs(Am_num / A_m - 1) < 2e-4

# Decay measured in the junction; tolerance covers the finite lattice step
J0 = junction_length(gap, A0_num)
Jv = junction_length(half, A0_num)
Jm = junction_length(half, Am_num)
for measured, formula in ((J0, L0), (Jv, Lv), (Jm, Lm)):
    assert abs(measured / formula - 1) < 5e-4
assert abs(Jv / J0 - 2) < 1e-3
assert abs(Jm / J0 - np.sqrt(2)) < 1e-3

# Fermi level away from midgap
offset = 0.2
O0, Ov, Om = [length_at(g, A, offset)
              for g, A in ((gap, A0), (half, A0), (half, A_m))]
for g, A, formula in ((gap, A0, O0), (half, A0, Ov), (half, A_m, Om)):
    assert abs(junction_length(g, A, offset) / formula - 1) < 1e-3

# One parabolic band continued to midgap
L_parabolic = 1 / (2 * np.sqrt(mass * gap / H2M))
assert abs(J0 / L_parabolic - np.sqrt(2)) < 1e-3


# Free-electron term (hbar^2 k^2/2m0) added to both bands
def A_with_free(g):
    return np.sqrt((1 / mass - 1) * g * H2M / 2)


def length_with_free(g, A):
    s = H2M / 2
    k2 = (-A**2 + np.sqrt(A**4 + s**2 * g**2)) / (2 * s**2)
    k = 1j * np.sqrt(k2)
    h = np.array([[s * k**2 + g / 2, A * k], [A * k, s * k**2 - g / 2]])
    assert abs(np.linalg.det(h)) < 1e-10
    return 1 / (2 * np.sqrt(k2))


AF = A_with_free(gap)
F0 = length_with_free(gap, AF)
Fv = length_with_free(half, AF)
Fm = length_with_free(half, A_with_free(half))

# Coarse lattice with a rough cubic repeat length
repeat = 0.57
C0, Cv, Cm = [junction_length(g, A, a=repeat)
              for g, A in ((gap, A0), (half, A0), (half, A_m))]

# Heavy-hole branch by parabolic extrapolation to midgap
mass_hh = 0.5
L_hh = 1 / (2 * np.sqrt(mass_hh * gap / H2M))


# Uniformly weighted sum over parallel wavevectors, isotropic dispersion
def summed_length(L, z):
    kappa = 1 / (2 * L)

    def weight(k, power):
        q = np.sqrt(kappa**2 + k**2)
        return k * (2 * q)**power * np.exp(-2 * z * (q - kappa))
    density = quad(lambda k: weight(k, 0), 0, 30, limit=200)[0]
    slope = quad(lambda k: weight(k, 1), 0, 30, limit=200)[0]
    s = 2 * kappa * z
    rate = 2 * kappa * (s / (1 + s) + 2 / s)
    assert abs(slope / density / rate - 1) < 1e-6
    return density / slope


depth = 2.0
S0, Sv, Sm = [summed_length(L, depth) for L in (L0, Lv, Lm)]
Sv_scaled = summed_length(Lv, depth * Lv / L0)
Sm_scaled = summed_length(Lm, depth * Lm / L0)
assert abs(Sv_scaled / S0 - 2) < 1e-6
assert abs(Sm_scaled / S0 - np.sqrt(2)) < 1e-6

# Temperature, field and the rough alloy comparison
kT = const.k * 300 / const.e
field = 0.5                      # MV/cm; 1 MV/cm = 0.1 V/nm
thermal0 = 100 * (length_at(gap, A0, kT) / L0 - 1)
thermal_half = 100 * (length_at(half, A0, kT) / Lv - 1)
A_alloy = A_from_mass(gap_alloy, mass_alloy)
L_alloy = length_at(gap_alloy, A_alloy)


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


def speed(A):
    return A * 1e-9 / HBAR_EVS / 1e6


show("Input gap (rough, GaAs regime)", gap, "eV", 2)
show("Input band-edge mass (rough)", mass, "m0")
show("Halved gap", half, "eV", 2)
show("hbar^2/m0", H2M, "eV nm^2", 5)
show("hbar*v, original", A0, "eV nm", 4)
show("hbar*v, half gap at fixed mass", A_m, "eV nm", 4)
show("Velocity, original", speed(A0), "10^6 m/s")
show("Velocity, half gap at fixed mass", speed(A_m), "10^6 m/s")
show("Mass, half gap at fixed velocity (bands)", me_half, "m0", 4)
show("Midgap kappa, original", 1 / (2 * L0), "1/nm", 4)
show("Density length L, original", L0, "nm", 4)
show("L, half gap, fixed velocity", Lv, "nm", 4)
show("L, half gap, fixed mass", Lm, "nm", 4)
show("Amplitude length, original", 2 * L0, "nm", 4)
show("Junction L, original", J0, "nm", 4)
show("Junction L, half gap, fixed velocity", Jv, "nm", 4)
show("Junction L, half gap, fixed mass", Jm, "nm", 4)
show("Junction ratio, fixed velocity", Jv / J0, "", 4)
show("Junction ratio, fixed mass", Jm / J0, "", 4)
show("One-parabolic-band L, original", L_parabolic, "nm", 4)
show("Alloy input gap (rough, InGaAs)", gap_alloy, "eV", 2)
show("Alloy input mass (rough)", mass_alloy, "m0")
show("Alloy velocity / original velocity", A_alloy / A0)
show("Alloy L", L_alloy, "nm")
show("Alloy L / original L", L_alloy / L0)
show("With free-electron term: L, original", F0, "nm", 4)
show("With free-electron term: ratio, fixed velocity", Fv / F0, "", 4)
show("With free-electron term: ratio, fixed mass", Fm / F0, "", 4)
show("Lattice repeat (rough)", repeat, "nm", 2)
show("Coarse lattice: L, original", C0, "nm", 4)
show("Coarse lattice: ratio, fixed velocity", Cv / C0, "", 4)
show("Coarse lattice: ratio, fixed mass", Cm / C0, "", 4)
show("Fermi-level offset from midgap", offset, "eV", 2)
show("Offset: L, original", O0, "nm")
show("Offset: L, half gap, fixed velocity", Ov, "nm")
show("Offset: L, half gap, fixed mass", Om, "nm")
show("Offset: ratio, fixed velocity", Ov / O0)
show("Offset: ratio, fixed mass", Om / O0)
show("Thermal energy at 300 K", kT, "eV", 4)
show("L change at E = kT, original", thermal0, "%")
show("L change at E = kT, half gap", thermal_half, "%")
show("Field", field, "MV/cm", 2)
show("Potential drop over L, original", 0.1 * field * L0, "V")
show("Potential drop over L, half gap, fixed v", 0.1 * field * Lv, "V")
show("Heavy-hole mass (rough)", mass_hh, "m0", 2)
show("Heavy-hole L, parabolic estimate", L_hh, "nm")
show("Depth for sum over parallel k", depth, "nm", 2)
show("Summed local length, original", S0, "nm")
show("Summed local length, half gap, fixed v", Sv, "nm")
show("Summed local length, half gap, fixed mass", Sm, "nm")
show("Summed ratio at same depth, fixed velocity", Sv / S0)
show("Summed ratio at same depth, fixed mass", Sm / S0)
show("Summed ratio at scaled depth, fixed velocity", Sv_scaled / S0)
show("Summed ratio at scaled depth, fixed mass", Sm_scaled / S0)
print("checks complete")
```

Running it gives:

```
Input gap (rough, GaAs regime): 1.40 eV
Input band-edge mass (rough): 0.070 m0
Halved gap: 0.70 eV
hbar^2/m0: 0.07620 eV nm^2
hbar*v, original: 0.8729 eV nm
hbar*v, half gap at fixed mass: 0.6173 eV nm
Velocity, original: 1.326 10^6 m/s
Velocity, half gap at fixed mass: 0.938 10^6 m/s
Mass, half gap at fixed velocity (bands): 0.0350 m0
Midgap kappa, original: 0.8019 1/nm
Density length L, original: 0.6235 nm
L, half gap, fixed velocity: 1.2470 nm
L, half gap, fixed mass: 0.8818 nm
Amplitude length, original: 1.2470 nm
Junction L, original: 0.6236 nm
Junction L, half gap, fixed velocity: 1.2471 nm
Junction L, half gap, fixed mass: 0.8818 nm
Junction ratio, fixed velocity: 1.9999
Junction ratio, fixed mass: 1.4142
One-parabolic-band L, original: 0.4409 nm
Alloy input gap (rough, InGaAs): 0.70 eV
Alloy input mass (rough): 0.040 m0
Alloy velocity / original velocity: 0.935
Alloy L: 1.166 nm
Alloy L / original L: 1.871
With free-electron term: L, original: 0.6017 nm
With free-electron term: ratio, fixed velocity: 1.9989
With free-electron term: ratio, fixed mass: 1.4142
Lattice repeat (rough): 0.57 nm
Coarse lattice: L, original: 0.6289 nm
Coarse lattice: ratio, fixed velocity: 1.9873
Coarse lattice: ratio, fixed mass: 1.4082
Fermi-level offset from midgap: 0.20 eV
Offset: L, original: 0.651 nm
Offset: L, half gap, fixed velocity: 1.520 nm
Offset: L, half gap, fixed mass: 1.074 nm
Offset: ratio, fixed velocity: 2.335
Offset: ratio, fixed mass: 1.651
Thermal energy at 300 K: 0.0259 eV
L change at E = kT, original: 0.068 %
L change at E = kT, half gap: 0.274 %
Field: 0.50 MV/cm
Potential drop over L, original: 0.031 V
Potential drop over L, half gap, fixed v: 0.062 V
Heavy-hole mass (rough): 0.50 m0
Heavy-hole L, parabolic estimate: 0.165 nm
Depth for sum over parallel k: 2.00 nm
Summed local length, original: 0.450 nm
Summed local length, half gap, fixed v: 0.669 nm
Summed local length, half gap, fixed mass: 0.560 nm
Summed ratio at same depth, fixed velocity: 1.488
Summed ratio at same depth, fixed mass: 1.244
Summed ratio at scaled depth, fixed velocity: 2.000
Summed ratio at scaled depth, fixed mass: 1.414
checks complete
```
